**Kolmogorov's criterion on a three-site ring**

Three sites are linked by hop rates `K[i, j]`, all equal to k0 except the clockwise rate 1 → 2, which is 2k0. The cycle products are then unequal, the stationary populations are (3, 5, 4)/12, and the net current J is k0/12 turns per unit time. The program asserts this result from the exact null space of the rate matrix, and asserts the general current formula on 200 random rate tables. It also asserts that tables built from shared saddle energies carry no current, and that four different repairs of the faulty table remove it. A kinetic Monte Carlo run gives J/k0 = 0.08165 ± 0.00072, which is 2.3 standard errors below 1/12, while a repaired control is compatible with zero. For rough values typical of a Ga adatom on GaAs at 850 K, the factor of two corresponds to a barrier error of 0.051 eV and a current of about 1,060 turns per second. The output also sizes escape from the trap, deposition, desorption, thermalization and tunnelling for the same inputs.

## Check in Python

```python
"""
Result under test: three sites on a ring, clockwise order 1 -> 2 -> 3 -> 1.
All hop rates equal k0 except the rate 1 -> 2, which is 2 k0.
Kolmogorov's criterion (equal clockwise and counterclockwise rate products)
fails, the stationary populations are (3, 5, 4)/12, and the net clockwise
current through every bond is k0/12.
Symbols: K[i, j] = rate from site i to site j (indices 0, 1, 2 in the code),
p = populations, J = net clockwise turns per unit time, r = the odd rate / k0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(20)
BONDS = ((0, 1), (1, 2), (2, 0))


def table(changes):
    K = np.ones((3, 3)) - np.eye(3)
    for (i, j), value in changes.items():
        K[i, j] = value
    return K


def generator(K):
    return K.T - np.diag(K.sum(axis=1))


def stationary(K):
    A = generator(K / K.max())
    A[2, :] = 1.0
    return np.linalg.solve(A, np.array([0.0, 0.0, 1.0]))


def bond_currents(K, p):
    return np.array([K[i, j] * p[i] - K[j, i] * p[j] for i, j in BONDS])


def cycle_products(K):
    return K[0, 1] * K[1, 2] * K[2, 0], K[0, 2] * K[2, 1] * K[1, 0]


def tree_weights(K):
    return np.array([
        K[1, 0] * K[2, 0] + K[1, 2] * K[2, 0] + K[2, 1] * K[1, 0],
        K[0, 1] * K[2, 1] + K[2, 0] * K[0, 1] + K[0, 2] * K[2, 1],
        K[0, 2] * K[1, 2] + K[0, 1] * K[1, 2] + K[1, 0] * K[0, 2]])


def simulate(K, blocks=40, events=20000):
    """Kinetic Monte Carlo: block values of turns per time and occupations."""
    total = K.sum(axis=1)
    p_clockwise = [K[i, (i + 1) % 3] / total[i] for i in range(3)]
    site, rows = 0, []
    for _ in range(blocks):
        choices = rng.random(events).tolist()
        waits = rng.exponential(size=events).tolist()
        net, spent = 0, [0.0, 0.0, 0.0]
        for u, w in zip(choices, waits):
            spent[site] += w / total[site]
            if u < p_clockwise[site]:
                net += 1
                site = (site + 1) % 3
            else:
                net -= 1
                site = (site + 2) % 3
        duration = sum(spent)
        rows.append([net / 3 / duration] + [s / duration for s in spent])
    rows = np.array(rows)
    return rows.mean(axis=0), rows.std(axis=0, ddof=1) / np.sqrt(blocks)


# Exact rational solution from the null space of the generator
faulty = table({(0, 1): 2.0})
K_exact = sp.Matrix(3, 3, lambda i, j: int(faulty[i, j]))
W_exact = K_exact.T - sp.diag(*[sum(K_exact.row(i)) for i in range(3)])
null = W_exact.nullspace()
assert len(null) == 1
p_exact = null[0] / sum(null[0])
J_exact = [K_exact[i, j] * p_exact[i] - K_exact[j, i] * p_exact[j]
           for i, j in BONDS]
assert list(p_exact) == [sp.Rational(n, 12) for n in (3, 5, 4)]
assert all(J == sp.Rational(1, 12) for J in J_exact)
forward, backward = cycle_products(faulty)
assert forward != backward
decay = np.sort(-np.linalg.eigvals(generator(faulty)).real)
assert np.allclose(decay, [0, 3, 4], atol=1e-10)
print("DIMENSIONLESS TABLE (rates in units of k0)")
print(f"clockwise, counterclockwise products: {forward:.0f}, {backward:.0f}")
print("populations of sites 1, 2, 3:", ", ".join(map(str, p_exact)))
print("currents on bonds 12, 23, 31:", ", ".join(map(str, J_exact)))
print(f"net clockwise hops per unit time: {sum(J_exact)}")
print(f"nonzero decay rates: {decay[1]:.4f}, {decay[2]:.4f}")

# General positive rates: tree formula and sign rule against linear solution
for _ in range(200):
    K = np.exp(rng.normal(size=(3, 3)))
    np.fill_diagonal(K, 0.0)
    p = stationary(K)
    J = bond_currents(K, p)
    trees = tree_weights(K)
    plus, minus = cycle_products(K)
    assert np.all(p > 0) and np.allclose(p, trees / trees.sum(), atol=1e-10)
    assert np.allclose(J, (plus - minus) / trees.sum(), atol=1e-10)

# Shared saddle energies must give Boltzmann populations and no current
for _ in range(100):
    site_energy = rng.normal(size=3)
    saddle = rng.normal(size=(3, 3)) + 4
    saddle = (saddle + saddle.T) / 2
    K = np.exp(-(saddle - site_energy[:, None]))
    np.fill_diagonal(K, 0.0)
    p = stationary(K)
    boltzmann = np.exp(-site_energy)
    assert np.allclose(p, boltzmann / boltzmann.sum(), atol=1e-10)
    assert np.max(np.abs(bond_currents(K, p))) < 1e-10 * K.max()

# One odd rate r: closed formula and its two limits
def current_formula(r):
    return (r - 1) / (3 * (r + 2))


def current_solved(r):
    K = table({(0, 1): r})
    return bond_currents(K, stationary(K)).mean()


for r in (0.1, 0.5, 1.0, 1.5, 2.0, 5.0, 100.0):
    assert abs(current_solved(r) - current_formula(r)) < 1e-12
assert abs(current_solved(1.001) / (0.001 / 9) - 1) < 1e-3
assert abs(current_solved(1e5) - 1 / 3) < 2e-5
for r in (1.1, 2.0, 10.0):
    print(f"odd rate r = {r:.1f}: J/k0 = {current_solved(r):.5f}")

# Entropy production summed over bonds equals current times loop affinity
p_faulty = stationary(faulty)
J_faulty = bond_currents(faulty, p_faulty)
entropy_rate = sum(J * np.log(faulty[i, j] * p_faulty[i]
                             / (faulty[j, i] * p_faulty[j]))
                   for J, (i, j) in zip(J_faulty, BONDS))
assert abs(entropy_rate - np.log(2) / 12) < 1e-12
print(f"entropy production: {entropy_rate:.5f} kB k0")

# Different repairs remove the current but can choose different populations
repairs = {"reset k12 to 1": table({}),
           "double k21": table({(0, 1): 2.0, (1, 0): 2.0}),
           "double k32": table({(0, 1): 2.0, (2, 1): 2.0}),
           "double k13": table({(0, 1): 2.0, (0, 2): 2.0})}
for name, K in repairs.items():
    p = stationary(K)
    assert np.max(np.abs(bond_currents(K, p))) < 1e-12
    print(f"repair, {name}: p = " + ", ".join(f"{x:.4f}" for x in p))

# Independent stochastic test, with a balanced table as control
mean, error = simulate(faulty)
target = np.array([1 / 12, 3 / 12, 5 / 12, 4 / 12])
assert np.all(np.abs(mean - target) < 5 * error)
assert mean[0] > 20 * error[0]
control, control_error = simulate(repairs["double k13"])
assert abs(control[0]) < 5 * control_error[0]
print(f"Monte Carlo J/k0: {mean[0]:.5f} +/- {error[0]:.5f}")
print("Monte Carlo populations: " + ", ".join(f"{x:.4f}" for x in mean[1:]))
print(f"repaired control J/k0: {control[0]:.5f} +/- {control_error[0]:.5f}")

# Rough regime of a Ga adatom on GaAs in molecular beam epitaxy
kB = const.k / const.e
temperature, barrier, attempt = 850.0, 1.5, 1e13
kT = kB * temperature
k0 = attempt * np.exp(-barrier / kT)
mismatch = kT * np.log(2)
barriers = np.full((3, 3), barrier)
barriers[0, 1] -= mismatch


def physical_table(T):
    K = attempt * np.exp(-barriers / (kB * T))
    np.fill_diagonal(K, 0.0)
    return K


K_phys = physical_table(temperature)
p_phys = stationary(K_phys)
J_phys = bond_currents(K_phys, p_phys).mean()
assert abs(J_phys / k0 - 1 / 12) < 1e-10
print("ADATOM EXAMPLE (rough typical inputs)")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"hop barrier: {barrier:.2f} eV; attempt rate: {attempt:.1e} 1/s")
print(f"ordinary hop rate k0: {k0:.4e} 1/s")
print(f"barrier error for factor two: {mismatch:.5f} eV")
print(f"faulty barrier 1 -> 2: {barriers[0, 1]:.5f} eV")
print(f"spurious current: {J_phys:.1f} turns/s")
print(f"fictitious dissipation: {J_phys * mismatch:.2f} eV/s")
for slip in (0.05, 0.01):
    r = np.exp(slip / kT)
    print(f"barrier error {slip:.2f} eV: r = {r:.4f}, "
          f"J/k0 = {current_solved(r):.5f}")
for T in (700.0, 1000.0):
    K = physical_table(T)
    J = bond_currents(K, stationary(K)).mean()
    r = K[0, 1] / K[1, 0]
    assert abs(J / K[1, 0] - current_formula(r)) < 1e-10
    print(f"same barriers at {T:.0f} K: r = {r:.4f}, "
          f"J/k0 = {J / K[1, 0]:.5f}, J = {J:.4g} turns/s")

# Escape from the trap: expected turns from occupation times before exit
exit_barrier = barrier + 0.2
k_exit = attempt * np.exp(-exit_barrier / kT)
W_phys = generator(K_phys)


def turns_before_exit(start):
    times = np.linalg.solve(k_exit * np.eye(3) - W_phys, start)
    return bond_currents(K_phys, times).mean()


turns_stationary = turns_before_exit(p_phys)
turns_uniform = turns_before_exit(np.ones(3) / 3)
assert abs(turns_stationary / (J_phys / k_exit) - 1) < 1e-9
values, vectors = np.linalg.eig(W_phys - np.diag([0.0, k_exit, 0.0]))
survivor = vectors[:, np.argmax(values.real)].real
survivor /= survivor.sum()
assert np.all(survivor > 0)
J_survivor = bond_currents(K_phys, survivor).mean()
print("NEGLECTED EFFECTS")
print(f"exit barrier: {exit_barrier:.2f} eV; exit rate: {k_exit:.1f} 1/s")
print(f"exit rate / k0: {k_exit / k0:.4f}")
print(f"net turns per visit, stationary start: {turns_stationary:.3f}")
print(f"net turns per visit, uniform start: {turns_uniform:.3f}")
print(f"exit from site 2 only, change of J among survivors: "
      f"{100 * (J_survivor / J_phys - 1):.2f} %")

# Other effects for the same inputs: deposition counts direct hits only, and
# the Wigner term takes the attempt rate as the saddle frequency
site_flux, desorption_barrier, thermal_time = 1.0, 2.5, 1e-12
desorption = attempt * np.exp(-desorption_barrier / kT)
quantum_ratio = const.h * attempt / (const.k * temperature)
wigner = quantum_ratio**2 / 24
assert 3 * site_flux < k_exit and desorption < k_exit
assert k0 * thermal_time < 1e-3 and wigner < 0.1
K_tunnel = K_phys * (1 + wigner)
plus, minus = cycle_products(K_phys)
plus_t, minus_t = cycle_products(K_tunnel)
assert abs((plus_t / minus_t) / (plus / minus) - 1) < 1e-12
print(f"deposition: {site_flux:.1f} 1/s per site, "
      f"{3 * site_flux:.1f} 1/s on the trap")
print(f"desorption barrier: {desorption_barrier:.2f} eV; "
      f"rate: {desorption:.3e} 1/s")
print(f"thermalization time: {thermal_time:.1e} s; "
      f"times k0: {k0 * thermal_time:.2e}")
print(f"Wigner tunnelling increase of each rate: {100 * wigner:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
DIMENSIONLESS TABLE (rates in units of k0)
clockwise, counterclockwise products: 2, 1
populations of sites 1, 2, 3: 1/4, 5/12, 1/3
currents on bonds 12, 23, 31: 1/12, 1/12, 1/12
net clockwise hops per unit time: 1/4
nonzero decay rates: 3.0000, 4.0000
odd rate r = 1.1: J/k0 = 0.01075
odd rate r = 2.0: J/k0 = 0.08333
odd rate r = 10.0: J/k0 = 0.25000
entropy production: 0.05776 kB k0
repair, reset k12 to 1: p = 0.3333, 0.3333, 0.3333
repair, double k21: p = 0.3333, 0.3333, 0.3333
repair, double k32: p = 0.2500, 0.5000, 0.2500
repair, double k13: p = 0.2000, 0.4000, 0.4000
Monte Carlo J/k0: 0.08165 +/- 0.00072
Monte Carlo populations: 0.2500, 0.4180, 0.3320
repaired control J/k0: -0.00093 +/- 0.00083
ADATOM EXAMPLE (rough typical inputs)
temperature: 850 K; kT: 0.07325 eV
hop barrier: 1.50 eV; attempt rate: 1.0e+13 1/s
ordinary hop rate k0: 1.2772e+04 1/s
barrier error for factor two: 0.05077 eV
faulty barrier 1 -> 2: 1.44923 eV
spurious current: 1064.4 turns/s
fictitious dissipation: 54.04 eV/s
barrier error 0.05 eV: r = 1.9791, J/k0 = 0.08202
barrier error 0.01 eV: r = 1.1463, J/k0 = 0.01550
same barriers at 700 K: r = 2.3203, J/k0 = 0.10187, J = 16.16 turns/s
same barriers at 1000 K: r = 1.8025, J/k0 = 0.07035, J = 1.939e+04 turns/s
NEGLECTED EFFECTS
exit barrier: 1.70 eV; exit rate: 832.6 1/s
exit rate / k0: 0.0652
net turns per visit, stationary start: 1.278
net turns per visit, uniform start: 1.285
exit from site 2 only, change of J among survivors: 0.68 %
deposition: 1.0 1/s per site, 3.0 1/s on the trap
desorption barrier: 2.50 eV; rate: 1.504e-02 1/s
thermalization time: 1.0e-12 s; times k0: 1.28e-08
Wigner tunnelling increase of each rate: 1.33 %
finished without a failed check
```
